**Field smearing of a phonon-emission threshold**

The program tests the scale \(\theta=(\hbar^2e^2E^2/m)^{1/3}\), where \(E\) is the field and \(m\) the band mass, through the local density of final states in a uniform field. It asserts that the Airy-function density agrees with a time-contour integral and with diagonalization of a discretized Hamiltonian, and that it has the stated limits far above and far below threshold. An explicit sum over phonon wave numbers on a small lattice confirms that constant coupling gives a local emission rate. Further assertions cover the collisional width \(\Gamma\) that gives the same threshold density, the combined effect of field and collisions, and the separate scale for a single phonon wave number. The output gives a matched width of \(0.141\,\theta\), which raises the crossing field by a factor of about 19 over the simple condition \(\theta=\Gamma\). For the round model parameters, \(\theta\) reaches the phonon energy at 0.29 MV/cm in silicon and 1.5 MV/cm in silica.

## Verification by program

```python
# Result under test: a uniform force F smears the phonon-emission threshold
# on the scale theta = (hbar^2 F^2 / m)^(1/3), through the local density of
# final states
#   rho_F = m*kappa/(2 pi hbar^2) * [Ai'(z)^2 - z Ai(z)^2],
#   kappa = (2 m F/hbar^2)^(1/3), Theta = F/kappa, z = -energy/Theta.
# energy: local kinetic energy measured from threshold; m: band mass;
# Gamma = hbar/tau: full Lorentzian width from collisions.
# Tests use hbar = 1; the worked example uses SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, erfc


def airy_density(energy, force=1.0, mass=1.0):
    kappa = (2 * mass * force) ** (1 / 3)
    z = -np.asarray(energy) * kappa / force
    ai, aip, _, _ = airy(z)
    return mass * kappa / (2 * np.pi) * (aip**2 - z * ai**2)


def free_density(energy, mass=1.0):
    positive = np.maximum(energy, 0.0)
    return mass * np.sqrt(2 * mass * positive) / (2 * np.pi**2)


def contour_density(energy, force=1.0, mass=1.0):
    # Fourier transform of the return amplitude, below the real time axis
    unit = (mass / force**2) ** (1 / 3)
    t = np.linspace(-30, 30, 12001) * unit
    time = t - 1.5j * unit
    amplitude = (mass / (2j * np.pi * time)) ** 1.5
    phase = energy * time - force**2 * time**3 / (24 * mass)
    values = amplitude * np.exp(1j * phase)
    return np.sum(values).real * (t[1] - t[0]) / (2 * np.pi)


# Airy density against the time integral, for different forces and masses
for force, mass in ((1.0, 1.0), (3.0, 0.5), (0.4, 2.0)):
    scale = (force**2 / mass) ** (1 / 3)
    for x in (-1.0, 0.0, 1.7):
        direct = contour_density(x * scale, force, mass)
        formula = float(airy_density(x * scale, force, mass))
        assert abs(direct - formula) < 1e-7 * max(1.0, abs(formula))

# Airy density against diagonalization in a linear potential; both sides
# are Gaussian-smoothed to remove the echo from the distant hard wall
step, sigma = 0.02, 0.3
position = np.arange(-3000, 501) * step
levels, states = eigh_tridiagonal(
    1 / step**2 + position, np.full(len(position) - 1, -0.5 / step**2),
    select='v', select_range=(-62.0, 5.0))
weight_at_origin = states[3000] ** 2 / step
offset = np.linspace(-8 * sigma, 8 * sigma, 2001)
gauss = np.exp(-offset**2 / (2 * sigma**2))
gauss /= gauss.sum()
max_diag_error = 0.0
for energy in (-1.0, 0.0, 2.0):
    filling = 0.5 * erfc((levels - energy) / (np.sqrt(2) * sigma))
    direct = np.sum(weight_at_origin * filling) / (2 * np.pi)
    formula = np.sum(gauss * airy_density(energy + offset))
    max_diag_error = max(max_diag_error, abs(direct - formula))
assert max_diag_error < 2e-4

# Explicit sum over phonon wave numbers gives a local emission rate
sites = 40
x_site = np.arange(sites)
hamiltonian = np.diag(0.15 * x_site) - np.eye(sites, k=1) - np.eye(sites, k=-1)
site_levels, vectors = np.linalg.eigh(hamiltonian)
initial = 25
resonance = np.exp(-((site_levels - site_levels[initial] + 0.8) / 0.3) ** 2)
q_sum = 0.0
for j in range(sites):
    wave = np.exp(2j * np.pi * j * x_site / sites)
    elements = vectors.T @ (wave * vectors[:, initial])
    q_sum += np.sum(resonance * abs(elements) ** 2) / sites
local_dos = (vectors**2) @ resonance
local_rate = np.sum(vectors[:, initial] ** 2 * local_dos)
assert abs(q_sum / local_rate - 1) < 1e-10

# Limits far below and far above threshold
z_far = 20.0
tail = np.exp(-4 * z_far**1.5 / 3) / (8 * np.pi * z_far)
tail *= 2 ** (1 / 3) / (2 * np.pi)
tail_ratio = float(airy_density(-z_far / 2 ** (1 / 3))) / tail
assert abs(tail_ratio - 1) < 0.03
assert abs(float(airy_density(60.0)) / free_density(60.0) - 1) < 0.01


# Collisional width that gives the same threshold density as the field
def lorentz_threshold(gamma):
    def integrand(u):
        lorentz = gamma / (2 * np.pi) / (u**4 + gamma**2 / 4)
        return 2 * u * free_density(u**2) * lorentz
    return quad(integrand, 0, 1)[0] + quad(integrand, 1, np.inf)[0]


target = contour_density(0.0)
matched_numeric = brentq(lambda g: lorentz_threshold(g) - target, 0.02, 2)
aip0 = airy(0.0)[1]
matched_width = 4 * np.pi**2 * aip0**4 / 2 ** (1 / 3)
assert abs(matched_numeric / matched_width - 1) < 1e-5
field_factor = matched_width ** (-1.5)


# Field-induced change of a threshold already broadened by collisions
def field_change(gamma):
    turn = np.exp(-1j * np.pi / 6)

    def integrand(s):
        if s == 0:
            return 0.0
        amplitude = (2 * np.pi * s * np.exp(1j * np.pi / 3)) ** (-1.5)
        damping = np.exp(-0.5 * gamma * s * turn)
        return (turn * amplitude * damping * np.expm1(-s**3 / 24)).real
    near = quad(integrand, 0, 5, limit=200)[0]
    far = quad(integrand, 5, np.inf, limit=200)[0]
    return (near + far) / np.pi


grid = np.linspace(-15, 60, 375001)
difference = airy_density(grid) - free_density(grid)
lorentz_unit = 0.5 / np.pi / (grid**2 + 0.25)
convolved = np.sum(difference * lorentz_unit) * (grid[1] - grid[0])
assert abs(convolved - field_change(1.0)) < 2e-5
change_equal = field_change(1.0) / lorentz_threshold(1.0)
change_matched = field_change(matched_width) / lorentz_threshold(matched_width)

# Single phonon wave number: time for the drifting mismatch to give phase 1/2
force, mass, omega = 0.7, 1.3, 2.0
momentum = np.sqrt(2 * mass * omega)


def mismatch(s):
    before = momentum + force * s
    after = before - momentum
    return (after**2 - before**2) / (2 * mass) + omega


dephasing_time = brentq(
    lambda t: abs(quad(mismatch, 0, t)[0]) - 0.5, 1e-3, 20)
theta_test = (force**2 / mass) ** (1 / 3)
single_q_width = theta_test**0.75 * (2 * omega) ** 0.25
assert abs(dephasing_time * single_q_width - 1) < 1e-7

# Worked example in SI units
hbar, charge, m_e = const.hbar, const.e, const.m_e
MEV = 1e-3 * charge
MV_CM = 1e8


def smear_scale(field, mass):
    return (hbar**2 * charge**2 * field**2 / mass) ** (1 / 3)


def field_for_width(width, mass):
    return np.sqrt(mass) * width**1.5 / (charge * hbar)


threshold_fraction = float(airy_density(0.0)) / free_density(1.0)
below_fraction = float(airy_density(-0.5)) / free_density(1.0)
print(f"Largest diagonalization difference: {max_diag_error:.1e} (reduced units)")
print(f"Matched collisional width / theta: {matched_width:.4f}")
print(f"Calibrated / simple crossing field: {field_factor:.2f}")
print(f"Threshold rate / free rate at +theta: {threshold_fraction:.4f}")
print(f"Rate at -theta/2 / free rate at +theta: {below_fraction:.4f}")
print(f"Field change of threshold rate, theta=Gamma: {100*change_equal:.2f} %")
print(f"Same change at calibrated crossing: {100*change_matched:.2f} %")

materials = (("Silicon", 0.3, 60.0, (1e13, 1e14)),
             ("Silica", 0.5, 150.0, (1e14, 1e15)))
for name, mass_ratio, phonon_mev, rates in materials:
    mass = mass_ratio * m_e
    phonon = phonon_mev * MEV
    smear_field = field_for_width(phonon, mass)
    root = brentq(lambda f: smear_scale(f, mass) / phonon - 1, 1e4, 1e11)
    assert abs(root / smear_field - 1) < 1e-8
    speed = np.sqrt(2 * phonon / mass)
    one_q = np.sqrt(hbar * charge * smear_field * speed)
    print(f"{name}: mass = {mass_ratio:.1f} m_e")
    print(f"{name}: phonon energy = {phonon_mev:.0f} meV")
    print(f"{name}: theta at 1 MV/cm = {smear_scale(MV_CM, mass)/MEV:.1f} meV")
    print(f"{name}: smearing field E_s = {smear_field/MV_CM:.3f} MV/cm")
    print(f"{name}: hbar/theta at E_s = {hbar/phonon*1e15:.2f} fs")
    print(f"{name}: single-q scale at E_s = {one_q/MEV:.1f} meV")
    print(f"{name}: matched width at E_s = {matched_width*phonon_mev:.2f} meV")
    for rate in rates:
        gamma = hbar * rate
        crossing = field_for_width(gamma, mass)
        tag = f"{name}, rate {rate:.0e} 1/s"
        print(f"{tag}: Gamma = {gamma/MEV:.2f} meV")
        print(f"{tag}: simple crossing = {crossing/MV_CM:.4f} MV/cm")
        print(f"{tag}: calibrated = {field_factor*crossing/MV_CM:.3f} MV/cm")
        print(f"{tag}: Gamma/theta at E_s = {gamma/phonon:.3f}")
print("verified")
```

Output:

```
Largest diagonalization difference: 6.2e-06 (reduced units)
Matched collisional width / theta: 0.1406
Calibrated / simple crossing field: 18.97
Threshold rate / free rate at +theta: 0.1875
Rate at -theta/2 / free rate at +theta: 0.0492
Field change of threshold rate, theta=Gamma: -1.40 %
Same change at calibrated crossing: 27.83 %
Silicon: mass = 0.3 m_e
Silicon: phonon energy = 60 meV
Silicon: theta at 1 MV/cm = 136.4 meV
Silicon: smearing field E_s = 0.292 MV/cm
Silicon: hbar/theta at E_s = 10.97 fs
Silicon: single-q scale at E_s = 71.4 meV
Silicon: matched width at E_s = 8.44 meV
Silicon, rate 1e+13 1/s: Gamma = 6.58 meV
Silicon, rate 1e+13 1/s: simple crossing = 0.0106 MV/cm
Silicon, rate 1e+13 1/s: calibrated = 0.201 MV/cm
Silicon, rate 1e+13 1/s: Gamma/theta at E_s = 0.110
Silicon, rate 1e+14 1/s: Gamma = 65.82 meV
Silicon, rate 1e+14 1/s: simple crossing = 0.3351 MV/cm
Silicon, rate 1e+14 1/s: calibrated = 6.355 MV/cm
Silicon, rate 1e+14 1/s: Gamma/theta at E_s = 1.097
Silica: mass = 0.5 m_e
Silica: phonon energy = 150 meV
Silica: theta at 1 MV/cm = 115.1 meV
Silica: smearing field E_s = 1.488 MV/cm
Silica: hbar/theta at E_s = 4.39 fs
Silica: single-q scale at E_s = 178.4 meV
Silica: matched width at E_s = 21.09 meV
Silica, rate 1e+14 1/s: Gamma = 65.82 meV
Silica, rate 1e+14 1/s: simple crossing = 0.4326 MV/cm
Silica, rate 1e+14 1/s: calibrated = 8.204 MV/cm
Silica, rate 1e+14 1/s: Gamma/theta at E_s = 0.439
Silica, rate 1e+15 1/s: Gamma = 658.21 meV
Silica, rate 1e+15 1/s: simple crossing = 13.6791 MV/cm
Silica, rate 1e+15 1/s: calibrated = 259.449 MV/cm
Silica, rate 1e+15 1/s: Gamma/theta at E_s = 4.388
verified
```
